# Focus amplification of an exponentially CD-sensitive hot-spot rate

## Statement

Let $C$ be the bottom diameter of a contact hole, its critical dimension (CD), and let $\Delta C$ be its deviation from the nominal value. A positive $\Delta C$ means a wider hole. The deviation follows

$$\Delta C = mE - bz^2 ,$$

where $E$ is the relative dose deviation and $z$ the distance from best focus. Both are normal and independent, with zero mean and standard deviations $\sigma_E$ and $\sigma_z$. The local failure rate, in expected closed holes per hole, is

$$r = p_0\,e^{-g\,\Delta C},\qquad g>0,\; b>0,\; 0<p_0<1 .$$

With the focus load $q = 2gb\sigma_z^2$, the mean rate is

$$\boxed{\;\langle r\rangle = p_0\,K_E K_z,\qquad K_E = e^{g^2m^2\sigma_E^2/2},\qquad K_z=\frac{1}{\sqrt{1-q}}\;}\qquad (q<1),$$

and $\langle r\rangle=\infty$ for $q\ge 1$. The divergence belongs to the unsaturated rate $r$, which may exceed 1. The capped rate $\min(1,r)$ has a finite mean for every $q$.

Problems 1 to 3 prove the formula and compare it with a normal CD model. Problem 4 locates the failures in focus and dose, Problem 5 treats the cap, and Problem 6 applies the results to KrF contact holes.

## Problem 1. The dose factor

**Show that** $\langle e^{-gmE}\rangle = e^{g^2m^2\sigma_E^2/2}$.

**Solution.** Write $E=\sigma_E x$ with $x$ standard normal, and set $s=gm\sigma_E$. Completing the square gives

$$-sx-\frac{x^2}{2} = -\frac{(x+s)^2}{2}+\frac{s^2}{2}.$$

The shifted Gaussian integrates to 1, so

$$\langle e^{-sx}\rangle=\frac{1}{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{-sx-x^2/2}\,dx = e^{s^2/2}.$$

The result depends on $s^2$, so the sign of $m$ does not matter. The factor is finite for every finite $\sigma_E$.

## Problem 2. The focus factor and its pole

**Show that** $\langle e^{gbz^2}\rangle=(1-q)^{-1/2}$ for $q<1$ and that the mean diverges for $q\ge1$. Find the relative sensitivity of $K_z$ to $\sigma_z$.

**Solution.** With $z=\sigma_z u$ and $u$ standard normal, $gbz^2 = qu^2/2$. Hence

$$\langle e^{gbz^2}\rangle=\frac{1}{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{-(1-q)u^2/2}\,du .$$

For $q<1$ this is a Gaussian integral with the value $(1-q)^{-1/2}$. For $q\ge1$ the exponential is at least 1 everywhere, so the integral over $|u|\le L$ is at least $2L/\sqrt{2\pi}$. This bound grows without limit as $L\to\infty$, and the mean is infinite.

The pole $q=1$ lies at the critical focus deviation

$$\sigma_{z,\mathrm c}=\frac{1}{\sqrt{2gb}} .$$

Below it, $\ln K_z=-\tfrac12\ln(1-q)$ and $dq/d\ln\sigma_z=2q$, so that

$$\frac{d\ln K_z}{d\ln\sigma_z}=\frac{q}{1-q}.$$

The sensitivity grows without limit as $q$ approaches 1 from below.

## Problem 3. The joint mean, and what a normal CD model misses

**Combine** the two factors. Then replace $\Delta C$ by a normal variable of the same mean and variance, and compare the two mean rates.

**Solution.** The rate factorizes as $r=p_0\,e^{-gmE}\,e^{gbz^2}$. Since $E$ and $z$ are independent and both factors are positive, the mean of the product is the product of the means, also when one of them is infinite. This proves the boxed formula and its condition.

For the comparison, $\langle z^2\rangle=\sigma_z^2$ and $\operatorname{Var}(z^2)=2\sigma_z^4$ give

$$\langle\Delta C\rangle=-b\sigma_z^2,\qquad \operatorname{Var}(\Delta C)=m^2\sigma_E^2+2b^2\sigma_z^4 .$$

A normal variable with these moments has the mean rate

$$\langle r\rangle_{\rm n}=p_0\,e^{-g\langle\Delta C\rangle+g^2\operatorname{Var}(\Delta C)/2}=p_0K_E\,e^{q/2+q^2/4}.$$

The true focus factor has the expansion

$$\ln K_z=\frac12\sum_{n=1}^{\infty}\frac{q^n}{n}=\frac q2+\frac{q^2}{4}+\frac{q^3}{6}+\dots\qquad(0<q<1).$$

The normal model keeps the first two terms and drops the rest, all of which are positive. It therefore underestimates the mean rate for $0<q<1$, and it stays finite at $q\ge1$, where the true unsaturated mean is infinite.

## Problem 4. Where the failures come from

**Find** the distributions of focus and dose among failures for $q<1$, with each exposure weighted by its rate $r$.

**Solution.** The weighted density is proportional to $r$ times the normal densities. Its focus part is

$$e^{gbz^2}e^{-z^2/(2\sigma_z^2)}=\exp\!\left[-\frac{(1-q)z^2}{2\sigma_z^2}\right],$$

which is a normal distribution of zero mean and variance $\sigma_z^2/(1-q)$. By the square completed in Problem 1, the dose part is normal with mean $-gm\sigma_E^2$ and the unchanged variance $\sigma_E^2$.

Two consequences follow. The mean CD deviation among failures is

$$\langle\Delta C\rangle_{\rm f}=-gm^2\sigma_E^2-\frac{b\sigma_z^2}{1-q},$$

and the share of expected failures from exposures with $|z|>2\sigma_z$ is

$$\phi_2=\operatorname{erfc}\!\left(\sqrt{2(1-q)}\right).$$

The share of exposures in the same region is $\operatorname{erfc}(\sqrt2)$. Since $\operatorname{erfc}$ decreases, $\phi_2$ is the larger of the two for $0<q<1$. A sample of exposures without the focus tails thus misses a larger share of failures than of exposures.

## Problem 5. The capped rate

**Find** the mean of $\min(1,r)$, which can serve as a probability.

**Solution.** Fix $z$ and set $\ell=\ln p_0+gbz^2$. By the symmetry of the dose distribution, $r$ has the same distribution as $e^{\ell+sx}$ with $x$ standard normal. Take $s=g|m|\sigma_E>0$, and let $\Phi$ be the standard normal distribution function. The cap acts for $x\ge-\ell/s$, which has the probability $\Phi(\ell/s)$. Below that point the square is completed as before, so

$$M(z)=\Phi\!\left(\frac{\ell}{s}\right)+e^{\ell+s^2/2}\,\Phi\!\left(-\frac{\ell}{s}-s\right).$$

The remaining average over focus is one integral:

$$\langle\min(1,r)\rangle=\frac{1}{\sqrt{2\pi}}\int_{-\infty}^{\infty}M(\sigma_zu)\,e^{-u^2/2}\,du .$$

It is at most 1 for every $q$. Because $\min(1,r)\le r$, it is also at most $\langle r\rangle$, so a limit met by the unsaturated mean is met by the capped mean too.

The cap is reached at $\Delta C=-\ln(1/p_0)/g$, whatever combination of dose and focus produces this deviation.

## Problem 6. KrF contact holes in thick resist

A model process prints contact holes of 160 nm with a KrF laser in thick resist. The resist enters through the effective coefficients of the bottom diameter. All coefficients in this table are assumed.

| Quantity | Assumed value |
|---|---|
| rate at nominal CD, $p_0$ | 10⁻⁹ |
| CD sensitivity, $g$ | 0.3 nm⁻¹ |
| CD change per unit relative dose, $m$ | 150 nm |
| dose deviation, $\sigma_E$ | 1 % |
| focus curvature, $b$ | 1.5 × 10⁻⁴ nm⁻¹ |
| focus deviation, $\sigma_z$ | 80 nm |

A chip has 10⁷ such holes, and the budget is 0.02 expected closed holes per chip.

**(a)** Find the mean rate and the expected number of closed holes per chip. **(b)** Describe the failing population. **(c)** Find the largest focus deviation that meets the budget. **(d)** Compare the normal, unsaturated and capped models as $\sigma_z$ changes.

**Solution.**

**(a)** The focus load is $q=$ 0.576. The factors are $K_E=$ 1.107 and $K_z=$ 1.536, so the amplification is $K_EK_z=$ 1.70 and the mean rate is 1.70 × 10⁻⁹ per hole. Expectations add even when holes share the same dose and focus errors. The chip therefore has 0.0170 expected closed holes, which is within the budget.

**(b)** The mean CD deviation is −0.960 nm over all exposures and −2.94 nm among failures. Exposures beyond $2\sigma_z$ make up 4.55 % of all exposures and contribute 19.3 % of the expected failures.

**(c)** The budget $n$ for $N$ holes allows the focus factor $K_{\max}=n/(Np_0K_E)=$ 1.81. Solving $K_z=K_{\max}$ for the focus deviation gives

$$\sigma_{z,\max}=\sqrt{\frac{1-K_{\max}^{-2}}{2gb}} ,$$

which is 87.8 nm. The pole lies at $\sigma_{z,\mathrm c}=$ 105 nm. By Problem 5 the capped model meets the budget at $\sigma_{z,\max}$ as well.

**(d)** The table gives each mean rate divided by $p_0$, with the dose factor included. The focus deviations are assumed values.

| $\sigma_z$ (nm) | $q$ | Normal CD model | Unsaturated | Capped |
|---|---|---|---|---|
| 60 | 0.324 | 1.34 | 1.35 | 1.35 |
| 80 | 0.576 | 1.60 | 1.70 | 1.70 |
| 100 | 0.900 | 2.12 | 3.50 | 3.40 |
| 110 | 1.09 | 2.57 | $\infty$ | 11.6 |

At 80 nm the unsaturated and capped means differ by less than one part in a thousand. At 100 nm the cap lowers the mean by 2.9 %. The sensitivity $q/(1-q)$ rises from 1.36 to 9 between these two rows.

At 110 nm the focus load exceeds 1 and the unsaturated mean is infinite. The capped mean is finite and is 4.52 times the value of the normal CD model.

The cap is reached at a hole diameter of 90.9 nm. This is positive, so the rate saturates before the quadratic CD law reaches zero diameter.